# How far from neutral is a quasineutral plasma?

A quasineutral calculation sets the ion and electron charge densities equal, yet it keeps an electric field, and a field with nonzero divergence needs net charge. The problems below find how much. Cover each solution until you have made the prediction that precedes it.

**Conventions and premises.** SI units are used, and $e>0$ is the elementary charge. All ions are singly charged. Negative ions are allowed, so $n_i=n_+-n_-$ denotes the *net* ion charge density divided by $e$. The electrons have a uniform temperature $T_e$, there is no magnetic field, and electron inertia and drag are neglected. The relative charge imbalance and the local electron Debye length are

$$\delta=\frac{n_i-n_e}{n_e},\qquad \lambda_{De}^2=\frac{\varepsilon_0 k_BT_e}{e^2 n_e}.$$

## Problem 1. Read the potential from the density

Find the potential $\phi$ that holds an electron density $n_e(x)$ in place, with $\phi=0$ where $n_e=n_0$.

*Predict first: is the potential highest where electrons are dense or where they are sparse?*

**Solution.** Under the premises, the electric force balances the pressure gradient:

$$0=e n_e\frac{d\phi}{dx}-k_BT_e\frac{dn_e}{dx}.$$

Dividing by $e n_e$ and integrating gives the Boltzmann relation in logarithmic form,

$$\phi=\frac{k_BT_e}{e}\ln\frac{n_e}{n_0}.$$

The potential is highest where the electrons are densest. In three dimensions the same steps apply with gradients in place of $d/dx$.

## Problem 2. Let Poisson's equation count the charge

Express $\delta$ through the electron density alone.

*Predict first: will $\delta$ depend on the slope of $n_e$, or on a curvature?*

**Solution.** Poisson's equation reads $\varepsilon_0\nabla^2\phi=-e(n_i-n_e)$. Inserting the potential from Problem 1 gives

$$n_i-n_e=-\frac{\varepsilon_0k_BT_e}{e^2}\nabla^2\ln n_e.$$

Division by $n_e$ turns the prefactor into the square of the local Debye length:

$$\boxed{\delta=-\lambda_{De}^2\,\nabla^2\ln n_e}$$

The curvature of the *logarithm* of the density sets the imbalance.

This relation follows from the premises for the actual $n_e$. It becomes an error estimate when the profile from a quasineutral calculation is put in for $n_e$. If the resulting $|\delta|$ is small, the profile is consistent with the neutrality that produced it. If $|\delta|$ reaches one, the profile contradicts its own starting point.

## Problem 3. Find the order of magnitude

Let the density vary over a length $\ell$. How does $\delta$ scale? Test the answer on $n_e=n_0e^{-x^2/(2\ell^2)}$ and on $n_e=n_0e^{-x/\ell}$.

*Predict first: both profiles have the same length $\ell$. Do they have the same imbalance?*

**Solution.** With $x=\ell s$,

$$\delta=-\left(\frac{\lambda_{De}}{\ell}\right)^2\frac{d^2\ln n_e}{ds^2}.$$

When the scaled second derivative is of order one, $|\delta|$ is of order $(\lambda_{De}/\ell)^2$.

- For the Gaussian, $\ln n_e$ has second derivative $-1/\ell^2$, so $\delta=(\lambda_{De}/\ell)^2$.
- For the exponential, $\ln n_e$ is a straight line, so $\delta=0$. The field is uniform and needs no space charge.

A density gradient alone therefore does not imply a charge imbalance.

## Problem 4. Put the plasma between two walls

Take walls at $x=\pm L/2$ and the assumed profile $n_e=n_0\cos(\pi x/L)$. Find $\delta(x)$, and check the net charge with Gauss's law.

*Predict first: the Debye length grows toward the wall, and so does the curvature of $\ln n_e$. Which power of $1/\cos(\pi x/L)$ will result?*

**Solution.** Two derivatives of the logarithm give

$$\frac{d^2}{dx^2}\ln\cos\frac{\pi x}{L}=-\frac{\pi^2}{L^2}\sec^2\frac{\pi x}{L},$$

and hence

$$\delta(x)=\left(\frac{\pi\lambda_{De}(x)}{L}\right)^2\sec^2\frac{\pi x}{L}.$$

The local Debye length hides one more factor. With $\lambda_0$ the Debye length at the centre, $\lambda_{De}^2(x)=\lambda_0^2\sec(\pi x/L)$, so

$$\delta(x)=\delta_0\sec^3\frac{\pi x}{L},\qquad \delta_0=\left(\frac{\pi\lambda_0}{L}\right)^2.$$

The power is three. The imbalance is smallest at the centre, where it equals $\delta_0$.

*Check.* The net charge number per unit area between the centre and $x$ is

$$\int_0^x n_e\delta\,dx'=n_0\delta_0\int_0^x\sec^2\frac{\pi x'}{L}\,dx'=\frac{\pi n_0\lambda_0^2}{L}\tan\frac{\pi x}{L}.$$

The field is $E=-d\phi/dx=(\pi k_BT_e/eL)\tan(\pi x/L)$, and it vanishes at the centre. Gauss's law requires the charge number to be $\varepsilon_0E/e$, which is the same expression.

## Problem 5. Locate the breakdown

At what distance $d$ from a wall does $\delta$ reach one?

*Predict first: is $d$ set by the Debye length at the centre, or by the one at the breakdown point?*

**Solution.** At distance $d$ from the wall, $\cos(\pi x/L)=\sin(\pi d/L)$. Let $\lambda_*$ be the local Debye length at the point where $\delta=1$. The first form of $\delta$ then gives

$$\sin\frac{\pi d}{L}=\frac{\pi\lambda_*}{L}.$$

At the same point $\lambda_*^2=\lambda_0^2/\sin(\pi d/L)$. Eliminating the sine gives

$$\lambda_*=\left(\frac{\lambda_0^2L}{\pi}\right)^{1/3},\qquad d=\frac{L}{\pi}\arcsin\frac{\pi\lambda_*}{L}.$$

This point lies between centre and wall if $\delta_0<1$. Since $\sin u<u$ for $u>0$, $d$ is larger than $\lambda_*$, and $d/\lambda_*\to1$ as $\lambda_0/L\to0$. In that limit the breakdown lies one *local* Debye length from the wall. The central value is too short a guide, because $\lambda_*/\lambda_0=\delta_0^{-1/6}>1$.

At this point $n_i=2n_e$, so the neutral premise has failed there.

## Problem 6. Choose a tolerance

Which part of the gap satisfies $\delta\le\tau$, for a chosen tolerance $\tau<1$?

*Predict first: what happens to this region when $\delta_0$ rises to $\tau$?*

**Solution.** The condition is $\cos^3(\pi x/L)\ge\delta_0/\tau$. For $\delta_0\le\tau$ it holds in a central region that fills the fraction

$$f=\frac{2}{\pi}\arccos\left[\left(\frac{\delta_0}{\tau}\right)^{1/3}\right]$$

of the gap. The region shrinks to the midplane as $\delta_0\to\tau$. For $\delta_0>\tau$ no point meets the tolerance.

## Problem 7. Follow a CF₄ afterglow

In a decaying CF₄ afterglow the central electron density falls to 10¹² m⁻³. Model it with an assumed electron thermal energy $k_BT_e$ of 0.1 eV and an assumed gap $L$ of 5 cm. Let the cosine profile keep its shape and $T_e$ its value during the decay. Find the central imbalance, the breakdown distance, and the fraction of the gap that meets a tolerance of 10 percent.

*Predict first: when the density drops by a factor of 100, by what factors do $\delta_0$ and $\lambda_*$ grow?*

**Solution.** The decay rate does not enter, because the force balance and Poisson's equation are applied at each instant. From $\lambda_0^2\propto1/n_0$ it follows that

$$\delta_0\propto\frac{1}{n_0},\qquad \lambda_*\propto n_0^{-1/3}.$$

A hundredfold drop in density multiplies $\delta_0$ by 100 and $\lambda_*$ by 4.64. The formulas of Problems 4 and 5 give, for three moments of the decay:

| $n_0$ (m⁻³) | $\lambda_0$ (mm) | $\delta_0$ (percent) | $\lambda_*$ (mm) | $d$ (mm) |
|---|---|---|---|---|
| 10¹⁴ | 0.235 | 0.0218 | 0.958 | 0.959 |
| 10¹³ | 0.743 | 0.218 | 2.06 | 2.07 |
| 10¹² | 2.35 | 2.18 | 4.45 | 4.51 |

In the last row the ratio $d/\lambda_*$ is 1.013, so the rule of one local Debye length serves well in this model. The tolerance is met in the central 58.9 percent of the gap.

*One last prediction: at what density does the tolerance fail even at the centre?*

Setting $\delta_0=\tau$ gives

$$n_0=\frac{\pi^2\varepsilon_0k_BT_e}{e^2L^2\tau},$$

which is 2.18 × 10¹¹ m⁻³ for the model. With $\tau$ replaced by one, the density is 2.18 × 10¹⁰ m⁻³. Below that value the cosine profile requires $\delta>1$ at every point between the walls, and the quasineutral description contradicts itself throughout the gap.